# Choosing an integrating-factor or exponential Runge-Kutta propagator in real-time TDDFT: a program that tests the result

```python
"""
Result under test: integrating-factor (IF) and exponential time-differencing
(ETD) Runge-Kutta schemes for u' = L u + N(u,t), where L = -i k^2/2 and
N = -i v_KS psi. Tested: convergence order, stability and norm defects.
IF2 = Heun, IF4 = classical RK4 in the interaction picture,
ETD2 = ETD2RK, ETD4 = Cox-Matthews ETDRK4. Hartree atomic units.
An orbital is stored as c = sqrt(dx)*psi; u is its unitary Fourier transform.
Model: two-electron singlet on a ring, exact exchange, no correlation.
"""
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp

METHODS = ("IF2", "ETD2", "IF4", "ETD4")
ORDER = {"IF2": 2, "ETD2": 2, "IF4": 4, "ETD4": 4}
POINTS, LENGTH, SOFTENING, CHARGE = 64, 20.0, 2.0, 4.0
FIELD, OMEGA, FINAL_TIME = 0.3, 1.0, 4.0

dx = LENGTH / POINTS
x = -LENGTH / 2 + dx * np.arange(POINTS)
k = 2 * np.pi * np.fft.fftfreq(POINTS, dx)
lin = -0.5j * k**2


def interaction(distance):
    chord = LENGTH / np.pi * np.sin(np.pi * distance / LENGTH)
    return 1 / np.sqrt(SOFTENING**2 + chord**2)


kernel = interaction(x[:, None] - x[None, :])
v_ext = -CHARGE * interaction(x)
drive_shape = LENGTH / (2 * np.pi) * np.sin(2 * np.pi * x / LENGTH)
waves = np.exp(1j * np.outer(x, k)) / np.sqrt(POINTS)
kinetic = ((waves * (k**2 / 2)) @ waves.conj().T).real


def to_k(c):
    return np.fft.fft(c, norm="ortho")


def to_x(u):
    return np.fft.ifft(u, norm="ortho")


def norm2(u):
    return np.vdot(u, u).real


def potential(c, t, field=FIELD):
    # Half the Hartree potential of n = 2|psi|^2 remains after exact exchange.
    return (v_ext + kernel @ np.abs(c)**2
            + field * drive_shape * np.sin(OMEGA * t))


def ks_force(field=FIELD, shift=0.0):
    def force(u, t):
        c = to_x(u)
        return -1j * to_k((potential(c, t, field) - shift) * c)
    return force


def frozen_force(v):
    return lambda u, t: -1j * to_k(v * to_x(u))


def phi(order, z):
    z = np.asarray(z, dtype=complex)
    small = np.abs(z) < 1
    z_small = np.where(small, z, 0)
    z_large = np.where(small, 1, z)
    series = sum(z_small**j / math.factorial(j + order) for j in range(25))
    closed = np.exp(z_large)
    for m in range(order):
        closed = (closed - 1 / math.factorial(m)) / z_large
    return np.where(small, series, closed)


def make_step(method, linear, h):
    z = linear * h
    full, half = np.exp(z), np.exp(z / 2)
    p1, p2, p3 = (phi(m, z) for m in (1, 2, 3))
    q = phi(1, z / 2) / 2

    def if2(u, t, force):
        n1 = force(u, t)
        n2 = force(full * (u + h * n1), t + h)
        return full * u + h / 2 * (full * n1 + n2)

    def etd2(u, t, force):
        n1 = force(u, t)
        a = full * u + h * p1 * n1
        return a + h * p2 * (force(a, t + h) - n1)

    def if4(u, t, force):
        n1 = force(u, t)
        n2 = force(half * (u + h / 2 * n1), t + h / 2)
        n3 = force(half * u + h / 2 * n2, t + h / 2)
        n4 = force(full * u + h * half * n3, t + h)
        return full * u + h / 6 * (full * n1 + 2 * half * (n2 + n3) + n4)

    def etd4(u, t, force):
        n1 = force(u, t)
        a = half * u + h * q * n1
        n2 = force(a, t + h / 2)
        b = half * u + h * q * n2
        n3 = force(b, t + h / 2)
        c = half * a + h * q * (2 * n3 - n1)
        n4 = force(c, t + h)
        return full * u + h * ((p1 - 3 * p2 + 4 * p3) * n1
                               + (2 * p2 - 4 * p3) * (n2 + n3)
                               + (4 * p3 - p2) * n4)

    return {"IF2": if2, "ETD2": etd2, "IF4": if4, "ETD4": etd4}[method]


def step_matrix(method, h, linear, force):
    step = make_step(method, linear, h)
    return np.array([step(e, 0.0, force)
                     for e in np.eye(POINTS, dtype=complex)]).T


def row(label, values, style=".3e"):
    print(label + ": " + " ".join(format(value, style) for value in values))


# The phi functions against their defining integrals.
nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = (nodes + 1) / 2, weights / 2
for z in (-0.3j, -1.5j, -25j):
    for m in (1, 2, 3):
        integral = np.sum(weights * np.exp((1 - nodes) * z)
                          * nodes**(m - 1)) / math.factorial(m - 1)
        assert abs(phi(m, z) - integral) < 1e-12

# Scalar amplification: direct steps against the closed formulas.
theta = np.array([0.3, 2.0, 7.0, 40.0])
for y in (0.5, -0.7):
    scalar_force = lambda u, t: -1j * y * u
    one = np.ones(theta.size, dtype=complex)
    s = np.sin(theta / 2) / (theta / 2)
    c_half = np.cos(theta / 2)
    etd_formula = ((1 - y**2 * s**2 / 2)**2
                   + (y * s**2 + y**2 * s * (s - c_half) / theta)**2)
    g = make_step("ETD2", -1j * theta, 1.0)(one, 0, scalar_force)
    assert np.allclose(np.abs(g)**2, etd_formula, rtol=0, atol=1e-12)
    g = make_step("IF4", -1j * theta, 1.0)(one, 0, scalar_force)
    assert np.allclose(np.abs(g)**2, 1 - y**6 / 72 + y**8 / 576,
                       rtol=0, atol=1e-12)
    g = make_step("IF2", -1j * theta, 1.0)(one, 0, scalar_force)
    assert np.allclose(np.abs(g)**2, 1 + y**4 / 4, rtol=0, atol=1e-12)

# Self-consistent ground state.
density = np.exp(-x**2 / 2)
density /= density.sum()
for _ in range(200):
    energies, states = np.linalg.eigh(
        kinetic + np.diag(v_ext + kernel @ density))
    density = 0.5 * density + 0.5 * states[:, 0]**2
ground = states[:, 0].astype(complex)
v_ground = potential(ground, 0.0, 0.0)
energy = energies[0]
residual = np.linalg.norm(kinetic @ ground + (v_ground - energy) * ground)
assert residual < 1e-10
u_ground = to_k(ground)

print(f"Ring length: {LENGTH:.1f} bohr; grid points: {POINTS}")
print(f"Softening: {SOFTENING:.1f} bohr; well charge: {CHARGE:.1f} e")
print(f"Field: {FIELD:.2f} a.u.; frequency: {OMEGA:.2f} a.u.")
print(f"Final time: {FINAL_TIME:.2f} a.u.")
print(f"Largest kinetic energy: {np.max(k**2) / 2:.4f} hartree")
print(f"Ground orbital energy: {energy:.6f} hartree")
print(f"Ground KS potential min, max: {v_ground.min():.4f} "
      f"{v_ground.max():.4f} hartree")

# A stationary orbital with its energy subtracted from the potential.
stationary = ks_force(field=0.0, shift=energy)
changes = [np.linalg.norm(make_step(m, lin, 0.2)(u_ground, 0, stationary)
                          - u_ground) for m in METHODS]
assert changes[1] < 1e-10 and changes[3] < 1e-10
assert changes[0] > 1e-8 and changes[2] > 1e-8
print("Column order in all method rows: " + " ".join(METHODS))
row("Stationary orbital change, one step 0.2 a.u.", changes)

# Driven dynamics against an independently assembled integration.
def dense_rhs(t, c):
    return -1j * (kinetic @ c + potential(c, t) * c)


solution = solve_ivp(dense_rhs, (0, FINAL_TIME), ground, method="DOP853",
                     rtol=1e-12, atol=1e-14, max_step=0.01)
assert solution.success
reference = to_k(solution.y[:, -1])
print(f"Reference norm^2 - 1: {norm2(reference) - 1:.1e}")
print(f"Driven change of orbital density: "
      f"{np.sum(np.abs(np.abs(solution.y[:, -1])**2 - density)):.4f}")

steps = (0.2, 0.1, 0.05, 0.025, 0.0125)
errors = {m: [] for m in METHODS}
drifts = {m: [] for m in METHODS}
driven = ks_force()
for h in steps:
    for m in METHODS:
        step = make_step(m, lin, h)
        u = u_ground.copy()
        for j in range(round(FINAL_TIME / h)):
            u = step(u, j * h, driven)
        errors[m].append(np.linalg.norm(u - reference))
        drifts[m].append(norm2(u) - 1)
    row(f"Orbital error, h={h} a.u.", [errors[m][-1] for m in METHODS])
for i, h in enumerate(steps):
    row(f"Norm^2 - 1, h={h} a.u.", [drifts[m][i] for m in METHODS])
orders = [math.log2(errors[m][-2] / errors[m][-1]) for m in METHODS]
row("Observed error order, finest pair", orders, ".3f")
for m, observed in zip(METHODS, orders):
    assert abs(observed - ORDER[m]) < 0.35
norm_orders = [math.log2(abs(drifts[m][-3] / drifts[m][-2]))
               for m in METHODS]
row("Binary log of |norm-drift ratio|, 0.05 to 0.025", norm_orders, ".3f")
assert abs(norm_orders[0] - 3) < 0.3
assert all(value > 0 for value in drifts["IF2"])

# Norm balance on a complex, nonstationary orbital.
chirped = np.exp(-(1 + 1j) * x**2 / 2)
chirped /= np.linalg.norm(chirped)
u_test = to_k(chirped)
h = 0.2
half, full = np.exp(lin * h / 2), np.exp(lin * h)
for method in ("IF2", "IF4"):
    log = []

    def logged(u, t):
        value = driven(u, t)
        log.append(value)
        return value

    direct = norm2(make_step(method, lin, h)(u_test, 0, logged)) - 1
    if method == "IF2":
        balance = h**2 / 4 * norm2(full.conj() * log[1] - log[0])
    else:
        k1, k2 = log[0], half.conj() * log[1]
        k3, k4 = half.conj() * log[2], full.conj() * log[3]
        balance = h**2 / 36 * (norm2(k1 - k2 - k3 + k4)
                               + 3 * norm2(k3 - k2)
                               - 6 * np.vdot(k3 - k2, k4 - k1).real)
    assert abs(direct - balance) < 1e-13
    print(f"{method} one-step norm gain, direct and balance: "
          f"{direct:.6e} {balance:.6e}")


def odd_coefficient(method, force, power, h=0.015):
    gains = [norm2(make_step(method, lin, step)(u_test, 0, force)) - 1
             for step in (h, -h)]
    return (gains[0] - gains[1]) / (2 * h**power)


# Coefficient of h^5 in the IF4 norm gain, from the density response.
v = potential(chirped, 0.0)
velocity = -1j * (kinetic @ chirped + v * chirped)
eps = 1e-4
v_rate = (potential(chirped + eps * velocity, eps)
          - potential(chirped - eps * velocity, -eps)) / (2 * eps)
eta = (-1j * v_rate * chirped + kinetic @ (v * chirped)
       - v * (kinetic @ chirped) - v**2 * chirped)
response = kernel @ (2 * np.real(chirped.conj() * eta))
c5 = np.sum(response * np.imag(chirped.conj() * eta)) / 24
c5_measured = odd_coefficient("IF4", driven, 5)
c5_frozen = odd_coefficient("IF4", frozen_force(v), 5)
assert abs(c5_measured - c5) < 0.05 * abs(c5)
assert abs(c5_frozen) < 0.05 * abs(c5)
print(f"IF4 h^5 norm coefficient, formula: {c5:.6f} a.u.")
print(f"IF4 h^5 norm coefficient, measured: {c5_measured:.6f} a.u.")
print(f"IF4 same coefficient, frozen potential: {c5_frozen:.2e} a.u.")
print(f"ETD4 h^5 coefficient, KS and frozen: "
      f"{odd_coefficient('ETD4', driven, 5):.5f} "
      f"{odd_coefficient('ETD4', frozen_force(v), 5):.5f} a.u.")

# Coefficient of h^3 in the ETD2 norm gain, from derivatives along the flow.
delta = 0.01
n_zero = driven(u_test, 0)
n_plus = driven(make_step("IF4", lin, delta)(u_test, 0, driven), delta)
n_minus = driven(make_step("IF4", lin, -delta)(u_test, 0, driven), -delta)
n_dot = (n_plus - n_minus) / (2 * delta)
n_ddot = (n_plus - 2 * n_zero + n_minus) / delta**2
c3 = np.vdot(u_test, n_ddot).real / 6 + np.vdot(n_zero, n_dot).real / 2
c3_measured = odd_coefficient("ETD2", driven, 3)
c3_if = odd_coefficient("IF2", driven, 3)
assert abs(c3_measured - c3) < 0.03 * abs(c3)
assert abs(c3_if) < 0.05 * abs(c3)
print(f"ETD2 h^3 norm coefficient, formula: {c3:.6f} a.u.")
print(f"ETD2 h^3 norm coefficient, measured: {c3_measured:.6f} a.u.")
print(f"IF2 h^3 norm coefficient, measured: {c3_if:.2e} a.u.")

# Frozen ground-state potential: secular growth or decay of the ground eigenvector.
ground_force = frozen_force(v_ground)


def ground_modulus_defect(method, h):
    values, vectors = np.linalg.eig(step_matrix(method, h, lin, ground_force))
    index = np.argmax(np.abs(vectors.conj().T @ u_ground))
    return abs(values[index]) - 1


coarse = [ground_modulus_defect(m, 0.08) for m in METHODS]
fine = [ground_modulus_defect(m, 0.04) for m in METHODS]
secular_orders = [math.log2(abs(a / b)) for a, b in zip(coarse, fine)]
for m, observed in zip(METHODS, secular_orders):
    assert observed > ORDER[m] + 1.5
row("Ground eigenvalue modulus - 1, h=0.08 a.u.", coarse)
row("Ground eigenvalue modulus - 1, h=0.04 a.u.", fine)
row("Order of this one-step defect", secular_orders, ".3f")

# Stability of plain RK4, obtained by placing the whole Hamiltonian in N.
full_force = lambda u, t: lin * u + ground_force(u, t)
zero_lin = np.zeros(POINTS, dtype=complex)


def radius(method, h, linear=lin, force=ground_force):
    return np.max(np.abs(np.linalg.eigvals(
        step_matrix(method, h, linear, force))))


spectrum = np.linalg.eigvalsh(kinetic + np.diag(v_ground))
h_limit = 2 * math.sqrt(2) / np.max(np.abs(spectrum))
below = radius("IF4", 0.99 * h_limit, zero_lin, full_force)
above = radius("IF4", 1.01 * h_limit, zero_lin, full_force)
assert below < 1 + 1e-11 and above > 1.01
attosecond = physical_constants["atomic unit of time"][0] * 1e18
print(f"Largest |energy| on grid: {np.max(np.abs(spectrum)):.5f} hartree")
print(f"Plain RK4 step limit: {h_limit:.6f} a.u. = "
      f"{h_limit * attosecond:.4f} as")
print(f"Plain RK4 radius at 0.99, 1.01 limit: {below:.8f} {above:.6f}")
plain = radius("IF4", 0.1, zero_lin, full_force)
print(f"Plain RK4 radius, h=0.1 a.u.: {plain:.4f}")
assert plain > 10
for h in (0.1, 0.2, 0.4):
    radii = [radius(m, h) for m in METHODS]
    row(f"Spectral radius - 1, h={h} a.u.", [r - 1 for r in radii])
    if h == 0.1:
        assert max(radii) < 1.02

# Scan of scalar amplification over kinetic phases at fixed potential phase.
theta = np.linspace(0.01, 60, 6000)
one = np.ones(theta.size, dtype=complex)
for y in (-0.2, 0.2):
    scalar_force = lambda u, t: -1j * y * u
    growth = [np.max(np.abs(make_step(m, -1j * theta, 1.0)(
        one, 0, scalar_force))) - 1 for m in METHODS]
    row(f"Largest scalar |G| - 1, hv={y}", growth)

print("PASS")
```

It prints:

```
Ring length: 20.0 bohr; grid points: 64
Softening: 2.0 bohr; well charge: 4.0 e
Field: 0.30 a.u.; frequency: 1.00 a.u.
Final time: 4.00 a.u.
Largest kinetic energy: 50.5324 hartree
Ground orbital energy: -1.278209 hartree
Ground KS potential min, max: -1.5468 -0.4475 hartree
Column order in all method rows: IF2 ETD2 IF4 ETD4
Stationary orbital change, one step 0.2 a.u.: 2.385e-04 3.383e-15 9.459e-07 3.391e-15
Reference norm^2 - 1: -2.4e-15
Driven change of orbital density: 0.6800
Orbital error, h=0.2 a.u.: 3.585e-02 2.931e-02 2.521e-04 1.828e-04
Orbital error, h=0.1 a.u.: 4.444e-03 4.228e-03 1.980e-05 1.439e-05
Orbital error, h=0.05 a.u.: 8.106e-04 9.330e-04 1.382e-06 1.008e-06
Orbital error, h=0.025 a.u.: 2.032e-04 2.430e-04 9.101e-08 6.649e-08
Orbital error, h=0.0125 a.u.: 5.344e-05 6.338e-05 5.836e-09 4.268e-09
Norm^2 - 1, h=0.2 a.u.: 3.524e-02 2.868e-02 -1.462e-04 -1.074e-04
Norm^2 - 1, h=0.1 a.u.: 4.553e-03 3.654e-03 -3.797e-06 -2.623e-06
Norm^2 - 1, h=0.05 a.u.: 5.733e-04 4.473e-04 -6.559e-08 -3.314e-08
Norm^2 - 1, h=0.025 a.u.: 7.178e-05 5.277e-05 1.301e-09 2.037e-09
Norm^2 - 1, h=0.0125 a.u.: 8.975e-06 5.790e-06 2.503e-10 2.558e-10
Observed error order, finest pair: 1.927 1.939 3.963 3.962
Binary log of |norm-drift ratio|, 0.05 to 0.025: 2.998 3.083 5.656 4.024
IF2 one-step norm gain, direct and balance: 1.784806e-03 1.784806e-03
IF4 one-step norm gain, direct and balance: -1.018266e-05 -1.018266e-05
IF4 h^5 norm coefficient, formula: -0.007588 a.u.
IF4 h^5 norm coefficient, measured: -0.007588 a.u.
IF4 same coefficient, frozen potential: -6.51e-06 a.u.
ETD4 h^5 coefficient, KS and frozen: -0.00612 -0.00226 a.u.
ETD2 h^3 norm coefficient, formula: 0.087751 a.u.
ETD2 h^3 norm coefficient, measured: 0.087682 a.u.
IF2 h^3 norm coefficient, measured: 7.34e-06 a.u.
Ground eigenvalue modulus - 1, h=0.08 a.u.: 2.141e-05 1.898e-05 -1.699e-08 -1.282e-08
Ground eigenvalue modulus - 1, h=0.04 a.u.: 1.338e-06 1.186e-06 -2.659e-10 -2.005e-10
Order of this one-step defect: 4.000 4.000 5.997 5.998
Largest |energy| on grid: 49.81086 hartree
Plain RK4 step limit: 0.056783 a.u. = 1.3735 as
Plain RK4 radius at 0.99, 1.01 limit: 1.00000000 1.073185
Plain RK4 radius, h=0.1 a.u.: 21.1372
Spectral radius - 1, h=0.1 a.u.: 5.228e-05 4.634e-05 5.219e-08 -1.078e-10
Spectral radius - 1, h=0.2 a.u.: 8.368e-04 7.409e-04 2.959e-06 -6.422e-09
Spectral radius - 1, h=0.4 a.u.: 1.329e-02 1.177e-02 1.272e-04 1.156e-05
Largest scalar |G| - 1, hv=-0.2: 2.000e-04 1.931e-04 -4.422e-07 1.095e-06
Largest scalar |G| - 1, hv=0.2: 2.000e-04 2.650e-04 -4.422e-07 6.857e-06
PASS
```
